# Self-energy errors in the Anderson impurity model: UF/G versus Dyson inversion, part 2

A solver for the Anderson impurity model

$$H=\varepsilon_d(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow+\sum_{k\sigma}\varepsilon_k c^\dagger_{k\sigma}c_{k\sigma}+\sum_{k\sigma}V_k\,(d^\dagger_\sigma c_{k\sigma}+c^\dagger_{k\sigma}d_\sigma)$$

delivers imperfect $\tilde G=G+\delta G$ and $\tilde F=F+\delta F$, where $G=\langle\langle d_\uparrow;d_\uparrow^\dagger\rangle\rangle$ and $F=\langle\langle d_\uparrow n_\downarrow;d_\uparrow^\dagger\rangle\rangle$. Which estimate of the self-energy $\Sigma$ is better: `dyson`, $\Sigma_D=g-1/\tilde G$, or `ratio`, $\Sigma_B=U\tilde F/\tilde G$? Here $g=z-\varepsilon_d-\Delta$, $\Delta=\sum_kV_k^2/(z-\varepsilon_k)$, and $\Sigma_D-\Sigma_B=r/\tilde G$ with $r=g\tilde G-1-U\tilde F$.

Units: $\hbar=k_B=1$, energies in $E_0$ from the chemical potential; $\omega_l=(2l+1)\pi/\beta$. Primes are $z$-derivatives, $n=\langle n_\downarrow\rangle$, and $\delta\Sigma$ is the error at the same $z$.

Exactly, and at large $|z|$ with $m_1=\varepsilon_d+Un$, $f_1=(\varepsilon_d+U)n$:

$$gG=1+UF\quad\Longrightarrow\quad \Sigma=g-\frac1G=\frac{gG-1}{G}=\frac{UF}{G}. \tag{4}$$

$$\Sigma=U\,\frac{n+f_1/z}{1+m_1/z}+\dots=Un+\frac{U(f_1-nm_1)}{z}+\dots=Un+\frac{\Sigma_1}{z}+\dots,\qquad \Sigma_1=U^2n(1-n). \tag{5}$$

To first order, for $|\delta G|\ll|G|$:

$$\delta\Sigma_D=\frac{\delta G}{G^2},\qquad \delta\Sigma_B=\frac{U\,\delta F}{G}-\frac{UF\,\delta G}{G^2}=\frac{U\,\delta F-\Sigma\,\delta G}{G}. \tag{7}$$

Correct eigenstates with wrong weights $\tilde W_{nm}$, as when only states within $E_{\rm cut}$ of the ground state are kept, give

$$r=(w-1)+\sum_k\frac{V_ku_k}{z-\varepsilon_k}, \tag{8}$$

with $w=\sum\tilde W_{nm}d_{nm}^2$ and $u_k=\sum\tilde W_{nm}(c_k)_{nm}d_{nm}$ (exactly $1$ and $0$).

A discrete solver bath (subscript $N$) inverted with the continuum $g$ gives

$$\Sigma_D=g-g_N+\Sigma_N=\Sigma_N+\Delta_N-\Delta. \tag{9}$$

Lorentzian broadening $\eta$ of both functions gives (10) and, to first order in $\eta$ with $s=\Sigma'/g'$, (11):

$$\Sigma_B=\Sigma(\omega+i\eta),\qquad \Sigma_D=\Sigma(\omega+i\eta)+g(\omega)-g(\omega+i\eta). \tag{10}$$

$$\left|\frac{\delta\Sigma_B}{\delta\Sigma_D}\right|=\frac{|s|}{|1-s|}<1\iff |s|^2<1-2\,\mathrm{Re}\,s+|s|^2\iff \mathrm{Re}\,s<\tfrac12. \tag{11}$$

An even kernel of small variance $b^2$, such as a Gaussian, gives, with $D=1/G$ in this formula only,

$$\delta\Sigma_B=\frac{b^2}{2}\,\frac{\Sigma''G+2\Sigma'G'}{G}=b^2\Big(\tfrac12\Sigma''-\Sigma'D'G\Big),\qquad \delta\Sigma_D=\frac{b^2}{2}\frac{G''}{G^2}=b^2\Big(D'^2G-\tfrac12D''\Big). \tag{12}$$

Elsewhere $D$ is the half-bandwidth of a flat bath with $\mathrm{Im}\,\Delta(0)=-\Gamma$. At a Fermi-liquid-like point $\Sigma'=1-1/Z$.

Model A: $U=2$, $\varepsilon_d=-0.8$, $\varepsilon_k=(-1,\,0.1,\,1)$, $V_k=(0.5,\,0.4,\,0.5)$, all in $E_0$, and $\beta=10/E_0$.

**A case where the ratio loses.** Switch off the spin-down hybridisation. Then $n_\downarrow$ commutes with $H$, and the states split into a sector $n_\downarrow=0$ of weight $1-n$ and a sector $n_\downarrow=1$ of weight $n$. In each the up electron is free, with level $\varepsilon_d$ or $\varepsilon_d+U$, and (4) at zero interaction gives $1/g$ or $1/(g-U)$. The factor $n_\downarrow$ in $F$ projects on the second sector. For this Falicov–Kimball impurity

$$G=\frac{1-n}{g}+\frac{n}{g-U}=\frac{g-U(1-n)}{g(g-U)},\qquad F=\frac n{g-U},\qquad \Sigma=\frac{Un\,g}{g-U(1-n)} ,$$

and the forms of $G$ and $F$ are tested against diagonalisation. Model B takes $\varepsilon_d=-U/2$, $n=1/2$ by particle–hole symmetry, and a semi-elliptic bath of half-bandwidth $1\,E_0$, $\Delta(z)=2V^2(z-\sqrt{z^2-1})$ with $V^2=0.1\,E_0^2$. Writing $g=h+U/2$ with $h=z-\Delta$ gives $\Sigma=U/2+U^2/4h$. At $\omega=0$, $\Delta=-2iV^2=-i\Gamma$ with $\Gamma=0.2\,E_0$, so $h=i\Gamma$, $\Sigma(0)=U/2-iU^2/4\Gamma$ and

$$s=\frac{d\Sigma}{dg}=-\frac{U^2}{4h^2}=\frac{U^2}{4\Gamma^2}.$$

By (11), to first order in $\eta$, the ratio wins at $\omega=0$ only for $U<\sqrt2\,\Gamma=0.283\,E_0$. This model has $\mathrm{Im}\,\Sigma(0)\ne0$ and is not a Fermi liquid. The program broadens the spectral functions of $G$ and $F$ by quadrature and tests (10) to $10^{-9}E_0$ and $s/|1-s|$ to 2 %. For $U=0.1\,E_0$, $s=0.0625$ predicts $0.0667$, and $\eta=0.002\,E_0$ gives $0.0661$. For $U=1\,E_0$, $s=6.25$ predicts $1.1905$, and the computed value is $1.1923$. At $\eta=0.05\,E_0$ the errors of $\Sigma_B$ and $\Sigma_D$ are $0.00209$ and $0.03816\,E_0$ for the weak case and $0.20942$ and $0.16917\,E_0$ for the strong one. All are purely imaginary, and both pairs imply the same shift of $g$: $0.03816+0.00209=0.20942-0.16917=0.04025\,E_0$, close to $\eta g'=0.05\,(1-2V^2)=0.040\,E_0$. At $\omega=0.3\,E_0$ and $U=1\,E_0$ the error ratio is $0.88$, so the ordering changes with frequency within one model.

The discrete bath behaves alike. With four levels at $z=0.1i\,E_0$, $\Delta_N-\Delta=+0.10824i\,E_0$, and (9) is tested with matrix resolvents. Here $h=iy$ and $h_N=i(y-0.10824)$, so $\delta\Sigma_B=\tfrac{U^2}{4}(1/h_N-1/h)$ is negative imaginary and proportional to $U^2$. In $\Sigma_D$ it has the opposite sign to the bath term. The modulus of the Dyson error is $0.10824-0.00557=0.10267\,E_0$ for $U=0.1\,E_0$, where the bath term dominates, and $0.55746-0.10824=0.44922\,E_0$ for $U=1\,E_0$, where the bath term is the smaller of the two and Dyson inversion is closer to the exact result than the ratio.

**Rebuilding $G$.** By definition $1/(g-\Sigma_D)=\tilde G$, so Dyson inversion cannot improve $G$. The function $1/(g-\Sigma_B)$ uses the unbroadened $g$ and keeps the broadening only in $\Sigma$. In model B at $\eta=0.05\,E_0$ and $U=0.1\,E_0$, the spectral function $A(0)=-\mathrm{Im}\,G/\pi$ is $1.498$ exactly, $1.270$ broadened (15 % below exact) and $1.513$ rebuilt (1 % above), in $1/E_0$. For $U=1\,E_0$ the values are $0.2195$, $0.2485$ (13 % above) and $0.2566$ (17 % above), so rebuilding does harm here, where (11) fails. To first order both functions err by $\delta G=G^2\,\delta\Sigma$, with $\delta\Sigma_D$ for the broadened one and $\delta\Sigma_B$ for the rebuilt one, so the moduli of their complex errors stand in the ratio (11). The spectral function takes only the imaginary part, and its error can be larger after rebuilding even where (11) holds.

## Noisy data

Let $G(\tau)$ and $F(\tau)$ carry real, zero-mean noise of standard deviation $\sigma_\tau$, independent between the $M$ points $\tau_j=(j+\tfrac12)\beta/M$, with correlation $\rho$ between the two functions at equal $\tau_j$. The transform is $\delta G=(\beta/M)\sum_je^{i\omega_l\tau_j}\xi_j$. Only the terms with equal $j$ survive averaging, so

$$E|\delta G|^2=E|\delta F|^2=\sigma^2=\frac{\sigma_\tau^2\beta^2}{M},\qquad E[\delta F\,\delta G^*]=\rho\sigma^2,$$

independent of $l$. The noise is flat in frequency while $G$ falls as $1/\omega$. Expanding $|U\delta F-\Sigma\,\delta G|^2=U^2|\delta F|^2+|\Sigma|^2|\delta G|^2-2U\,\mathrm{Re}(\Sigma^*\delta F\,\delta G^*)$ and averaging, (7) gives for $\sigma\ll|G|$

$$\mathrm{rms}\,\delta\Sigma_D=\frac{\sigma}{|G|^2},\qquad \mathrm{rms}\,\delta\Sigma_B=\frac{\sigma}{|G|}\sqrt{U^2+|\Sigma|^2-2\rho U\,\mathrm{Re}\,\Sigma}. \tag{13}$$

At large $\omega$, $|G|\to1/\omega$ and $\Sigma\to Un$, so the Dyson noise grows as $\sigma\omega^2$ and, for $\rho=0$, the ratio noise as $\sigma S\omega$ with $S=U\sqrt{1+n^2}$. For $\rho=0$ nothing cancels between $F$ and $G$; the gain is the missing power of $1/G$. Positive $\rho$ with $U\,\mathrm{Re}\,\Sigma>0$ adds a true cancellation.

The program takes $M=256$ and $\sigma_\tau=0.0016$, so $\sigma=0.0016\times10/16=0.001/E_0$. It adds 8000 transformed noise samples to the exact $G(i\omega_l)$ and $F(i\omega_l)$ of model A, which leaves out any error of the time grid itself, evaluates both estimators without linearising, and tests flatness and (13) to 3 %. Sampled rms errors in $E_0$:

| $l$ | Dyson | ratio, $\rho=0$ | ratio, $\rho=0.9$ |
|---|---|---|---|
| 0 | 0.00121 | 0.00244 | 0.00137 |
| 3 | 0.00743 | 0.00606 | 0.00345 |
| 10 | 0.0464 | 0.0153 | 0.0084 |
| 30 | 0.371 | 0.0427 | 0.0233 |

At $l=0$, $|G|=0.9060$ and $|\Sigma|^2=0.8650+0.0339=0.8989$. Equation (13) gives $0.001/0.8208=0.00122$ for Dyson, $0.001\sqrt{4.8989}/0.9060=0.00244$ for $\rho=0$, and $0.001\sqrt{4.8989-3.6\times0.93006}/0.9060=0.00137$ for $\rho=0.9$. The ratio is noisier here by a factor of two, and even $\rho=0.9$ does not reverse the order. At $l=30$, $0.001/0.05195^2=0.371$ stands against $0.0426$, a gain of $8.7$.

For $\rho=0$ the two rms errors are equal where $|G|\sqrt{U^2+|\Sigma|^2}=1$, which in model A is $\omega=1.604\,E_0$. This lies below $S=2.213\,E_0$ because the square root is close to $S$ at the printed frequencies while $|1/G|\ge\omega+|\mathrm{Im}\,\Delta|+|\mathrm{Im}\,\Sigma|>\omega$ on the imaginary axis, where $\mathrm{Im}\,\Delta$ and $\mathrm{Im}\,\Sigma$ are negative.

The dynamical part of the self-energy is $|\Sigma-Un|\approx\Sigma_1/\omega$ by (5). Setting it equal to $\sigma\omega^2$ and to $\sigma S\omega$ gives the frequencies at which noise overtakes it:

$$\omega_D\approx\Big(\frac{\Sigma_1}{\sigma}\Big)^{1/3},\qquad \omega_B\approx\Big(\frac{\Sigma_1}{\sigma S}\Big)^{1/2}. \tag{14}$$

The estimates are $(997.2)^{1/3}=9.99\,E_0$ and $(0.9972/0.002213)^{1/2}=21.2\,E_0$. Solving the same conditions with the exact $G$ and $\Sigma$ gives $9.74\,E_0$ and $21.1\,E_0$, tested to agree within 5 %.

## Settings

1. Compute $\tilde F$ and $\tilde G$ from the same states, weights and kernel. Equations (8), (10) and (12) assume this, and in a sampling solver measuring both on the same configurations is what makes $\rho\neq0$ possible.

2. Print $r(z)$ with the $g$ of the model that the solver actually treated. Normalising removes a constant $r$, but it cures the data only if the normalisation was the sole fault; missing states also give a constant $r$ when symmetry makes every $u_k$ vanish. A tail $w-1$ with structure at the bath levels points to missing states. If $|r/\tilde G|$ is below the accuracy wanted, the option has no effect, and an error common to both estimators may remain.

3. For truncated data select `ratio` at high frequency and compare $\Sigma_B(\infty)$ with $Un$ from an independently measured $n$. Neither setting repairs a mismatch. Most of the advantage of `ratio` here is the normalisation: dividing $\tilde G$ and $\tilde F$ by $w$ leaves $\Sigma_B$ unchanged and makes $\Sigma_D$ bounded, with $\Sigma_D-\Sigma_B\to\sum_kV_ku_k/w$ by (8), which is $-0.035\,E_0$ for $E_{\rm cut}=2E_0$. Raise the cutoff until $w$ is close to $1$ and $\Sigma_B(\infty)$ no longer changes; a small mismatch at one cutoff is not enough, because the mismatch need not shrink steadily.

4. For Lorentzian-broadened real-axis data, to reduce the modulus of the complex error, select `ratio` and rebuild $G$ with the exact $g$ where $\mathrm{Re}(\Sigma'/g')<1/2$, estimating $\Sigma'$ from $\Sigma_B$; for a kernel of finite variance compare the two brackets of (12) instead. The criterion is of first order in $\eta$, and $\Sigma_B$ supplies $\Sigma'$ at $\omega+i\eta$, so at finite width a value near $1/2$ does not decide. In model B at $\omega=0$ and $\eta=0.05\,E_0$ the ratio error is $0.20942\,U^2/E_0$ and the shift of $g$ is $0.04025\,E_0$, so the two errors are equal at $U=0.310\,E_0$; at $U=0.33\,E_0$ the estimate from $\Sigma_B$ is $0.478$, while the error of `ratio` is $0.02281/0.01744=1.31$ times that of `dyson`. At a Fermi-liquid-like point with a wide flat bath ($D\gg\Gamma$) and a Lorentzian much narrower than the scale on which $\Sigma$ varies (of order $Z\Gamma$), expect the error of `ratio` to be about $1-Z$ times that of `dyson`. For larger $\eta$ at the particle–hole symmetric point, (10) gives the factor $|\mathrm{Im}\,\Sigma(i\eta)|/(\eta+|\mathrm{Im}\,\Sigma(i\eta)|)$, which is smaller than $1-Z$. Where the criterion fails, or $Z$ is small, reduce the width; the leading error falls as $\eta$ for a Lorentzian and as $b^2$ for a kernel of finite variance.

5. For noisy Matsubara data evaluate (13) with the measured variances and covariance. For unequal noise the same expansion gives $\sigma_G/|G|^2$ for the Dyson error and replaces the numerator of the ratio error by $\sqrt{U^2\sigma_F^2+|\Sigma|^2\sigma_G^2-2U\sigma_F\sigma_G\,\mathrm{Re}(\rho\,\Sigma^*)}$, with $\rho=E[\delta F\,\delta G^*]/(\sigma_F\sigma_G)$. This $\rho$ is real when the noise is correlated only at equal $\tau$, as in (13), but a measured one is in general complex and its phase must be kept: a common relative error $\delta F/F=\delta G/G$ has $\rho=U\Sigma/|U\Sigma|$ and leaves the ratio exact. At each frequency select the estimator with the smaller predicted error. There can be more than one crossover: a bath level at zero energy makes $G$ small at low frequency, which can favour `ratio` there as well as at high frequency. In model A with equal variances and $\rho=0$ the rule gives `ratio` from $l=3$ on.

6. Replace the estimate by the tail (5) before $\omega_B$ is reached. By (14), halving $\sigma$ extends the usable range by $2^{1/2}$ for `ratio` and by $2^{1/3}$ for `dyson`.

## Values computed for the example and the checks

```
A: U=2.0 ed=-0.8 ek=[-1.0, 0.1, 1.0] Vk=[0.5, 0.4, 0.5] E0, beta=10.0 /E0
n_dn=0.473562  U n=0.947123 E0  Sigma1=0.997204 E0^2
n=0 w=0.31416 E0 G=+0.01407-0.90588i F=-0.07683-0.42255i /E0
     g=+0.94720+0.91957i UF/G=+0.93006-0.18407i E0
n=3 w=2.19911 E0 G=-0.01532-0.36590i F=-0.05608-0.16580i /E0
     g=+0.80330+2.46013i UF/G=+0.91751-0.26810i E0
n=10 w=6.59734 E0 G=-0.00299-0.14627i F=-0.01150-0.06854i /E0
     g=+0.80037+6.69568i UF/G=+0.94000-0.13803i E0
n=30 w=19.16372 E0 G=-0.00039-0.05195i F=-0.00152-0.02456i /E0
     g=+0.80004+19.19808i UF/G=+0.94615-0.05143i E0
populations off by up to 20%: sum p - 1 = +0.06387
 n=0 |errB|=0.00475 |errD|=0.06549 normalised |errD|=0.00475 E0
 n=30 |errB|=0.00058 |errD|=1.15567 normalised |errD|=0.00058 E0
truncation Ecut=2.0 E0: kept 55/256, w=0.84781, 1-1/w=-0.17951
 u_k=[-0.00463, -0.01595, -0.04163]  SigB(inf)=0.77576 E0
 n=0 |r|=0.13188 |errB|=0.13486 |errD|=0.04578 E0
 n=3 |r|=0.14934 |errB|=0.20584 |errD|=0.30797 E0
 n=30 |r|=0.15215 |errB|=0.17355 |errD|=3.41773 E0
Gaussian at z=+0.30000+0.60000i E0: cB=+0.14366-0.25529i cD=-0.10945-0.80122i /E0
 b=0.04 E0 errB/b^2=+0.14325-0.25415i errD/b^2=-0.09436-0.79639i /E0
 b=0.02 E0 errB/b^2=+0.14357-0.25500i errD/b^2=-0.10560-0.79999i /E0
 remainder ratios 15.83 15.67
T=0, eta=0.0001 E0: nearest pole 0.1851 E0, Sigma'=-0.43329 Z=0.69769 g'=17.5000
 |errB/errD|=0.02416 predicted 0.02416
noise: M=256 sigma_tau=0.0016 samples=8000 sigma=0.00100 /E0
 Dyson sampled [0.00121, 0.00743, 0.04636, 0.37141] E0
 Dyson formula [0.00122, 0.00746, 0.04672, 0.37057] E0
 ratio rho=0.0 sampled [0.00244, 0.00606, 0.0153, 0.04266] E0
 ratio rho=0.0 formula [0.00244, 0.00605, 0.01513, 0.0426] E0
 ratio rho=0.9 sampled [0.00137, 0.00345, 0.00841, 0.02334] E0
 ratio rho=0.9 formula [0.00137, 0.00347, 0.00842, 0.02351] E0
 crossover w=1.6039 E0, S=2.2129 E0
 signal lost: Dyson 9.737 (est 9.991), ratio 21.086 (est 21.228) E0
B: half-bandwidth 1 E0, V^2=0.1 E0^2, Gamma=0.2000, sqrt2 Gamma=0.2828 E0
U=0.1 E0: Sigma(0)=+0.05000-0.01250i E0, s=0.0625, s/|1-s|=0.0667
 w=0.3 eta=0.05: |errB|=0.00098 |errD|=0.04056 E0 ratio 0.0242
 w=0.0 eta=0.05: |errB|=0.00209 |errD|=0.03816 E0 ratio 0.0549
  A(0) exact 1.49793 broadened 1.26991 rebuilt 1.51284 /E0
 w=0.0 eta=0.002: |errB|=0.00010 |errD|=0.00150 E0 ratio 0.0661
 4-level bath z=0.1i: Delta_N-Delta=+0.00000+0.10824i |errB|=0.00557 |errD|=0.10267 E0
U=1.0 E0: Sigma(0)=+0.50000-1.25000i E0, s=6.2500, s/|1-s|=1.1905
 w=0.3 eta=0.05: |errB|=0.09823 |errD|=0.11128 E0 ratio 0.8827
 w=0.0 eta=0.05: |errB|=0.20942 |errD|=0.16917 E0 ratio 1.2379
  A(0) exact 0.21952 broadened 0.24852 rebuilt 0.25658 /E0
 w=0.0 eta=0.002: |errB|=0.00992 |errD|=0.00832 E0 ratio 1.1923
 4-level bath z=0.1i: Delta_N-Delta=+0.00000+0.10824i |errB|=0.55746 |errD|=0.44922 E0
```
